> Let $n$ be the density of N$_2^+$ ions. If the flux $\Gamma$, the drift velocity $v$ and the diffusion coefficient $D$ are constant across a cell of width $\Delta x$ with end densities $n_i$ and $n_{i+1}$, then
> $$\Gamma=\frac{D}{\Delta x}\left[B(-z)\,n_i-B(z)\,n_{i+1}\right],\qquad B(z)=\frac{z}{e^{z}-1},\qquad z=\frac{v\,\Delta x}{D}. \tag{1}$$
> This is central differencing with $D$ replaced by $D\,(z/2)\coth(z/2)$. It keeps densities non-negative and reproduces Boltzmann equilibrium at the nodes.

The comments below take this statement phrase by phrase. The last two properties need further premises, which are stated where they enter.

### At "the flux"

The $x$ axis is normal to the cathode and points from the negative glow towards it. The flux $\Gamma$ counts ions per area and time, positive towards the cathode. Drift and diffusion together give

$$\Gamma=v\,n-D\,\frac{dn}{dx},\qquad D>0. \tag{2}$$

The field in the cathode fall points towards the cathode and N$_2^+$ carries one positive charge, so $v>0$ there. The algebra below holds for either sign of $v$. The coefficient $D$ is the one for diffusion along $x$.

### At "constant across a cell"

Ion conservation reads

$$\frac{\partial n}{\partial t}+\frac{\partial\Gamma}{\partial x}=S, \tag{3}$$

where $S\ge 0$ is the rate at which ionization creates N$_2^+$ per volume. Constancy of $\Gamma$ between two nodes is a premise about interpolation: between $x_i$ and $x_{i+1}$ the density is given the shape that solves (2) with one constant $\Gamma$.

The source and the time derivative are not lost. They enter through a balance over the control volume of node $i$, which has width $\Delta x$ and ends at the midpoints $i\pm\frac12$ of the two adjoining cells:

$$\frac{dn_i}{dt}=-\frac{\Gamma_{i+1/2}-\Gamma_{i-1/2}}{\Delta x}+S_i. \tag{4}$$

The two fluxes in (4) belong to different cells and may differ. Likewise $v$ and $D$ may change from cell to cell; inside each cell they are frozen.

### At "then": the integration

Put $s=x-x_i$, so that $0\le s\le\Delta x$. Division of (2) by $-D$ gives

$$\frac{dn}{ds}-\frac{v}{D}\,n=-\frac{\Gamma}{D}.$$

Multiply by the integrating factor $e^{-vs/D}$. By the product rule the left side becomes a total derivative:

$$\frac{d}{ds}\left(n\,e^{-vs/D}\right)=-\frac{\Gamma}{D}\,e^{-vs/D}.$$

Integrate from $0$ to $\Delta x$. Since $\Gamma$ and $D$ are constant, the factor $\Gamma/D$ can be taken outside the integral. Since $v/D$ is constant too, the remaining integral is that of an exponential, and for $v\neq0$

$$n_{i+1}e^{-z}-n_i=-\frac{\Gamma}{D}\int_0^{\Delta x}e^{-vs/D}\,ds=-\frac{\Gamma\,\Delta x}{D}\,\frac{1-e^{-z}}{z}.$$

The factor $(1-e^{-z})/z$ is positive for either sign of $z$, because numerator and denominator have the same sign. It can therefore be divided out:

$$\Gamma=\frac{D}{\Delta x}\,\frac{z}{1-e^{-z}}\left(n_i-e^{-z}n_{i+1}\right). \tag{5}$$

### At "$B(-z)$ and $B(z)$"

Two rewritings turn (5) into (1). Replacing $z$ by $-z$ in the definition of $B$ gives

$$B(-z)=\frac{-z}{e^{-z}-1}=\frac{z}{1-e^{-z}},$$

which is the coefficient of $n_i$. Multiplying numerator and denominator of the other coefficient by $e^{z}$ gives

$$\frac{z\,e^{-z}}{1-e^{-z}}=\frac{z}{e^{z}-1}=B(z).$$

This proves (1) for $v\ne0$. The same lines yield three facts used below:

$$B(z)>0,\qquad B(-z)=e^{z}B(z),\qquad B(-z)-B(z)=z. \tag{6}$$

The first holds because $z$ and $e^z-1$ have the same sign. The second compares the two coefficients just found. The third follows from the second, since $(e^z-1)B(z)=z$.

### At "$z=0$", where $B$ reads zero over zero

Because $e^z-1=z+O(z^2)$, the limit is $B(0)=1$, and this value completes the definition. Formula (1) then becomes $\Gamma=-D(n_{i+1}-n_i)/\Delta x$. Direct integration of (2) with $v=0$ gives the same expression, so (1) holds for $v=0$ too.

### At "end densities": what lies between them

Solving the differential equation with both end values imposed gives

$$n(s)=(1-w)\,n_i+w\,n_{i+1},\qquad w(s)=\frac{e^{zs/\Delta x}-1}{e^{z}-1}. \tag{7}$$

At $s=0$ the weight is $w=0$, and at $s=\Delta x$ it is $w=1$. Its derivative, $(z/\Delta x)\,e^{zs/\Delta x}/(e^z-1)$, is positive, so $w$ rises steadily between these values. The density inside the cell thus lies between the two node values and cannot be negative if they are not. For $z=0$ the limit is the straight line $w=s/\Delta x$.

For $z>0$ the exponential is convex, so $w$ lies below that straight line in the interior. The density there is weighted towards the upstream node $i$ more strongly than in linear interpolation.

### At "central differencing"

The central flux replaces $n$ in (2) by the arithmetic mean of the node values and the derivative by the difference quotient:

$$\Gamma_{\rm c}=v\,\frac{n_i+n_{i+1}}{2}-D\,\frac{n_{i+1}-n_i}{\Delta x}
=\frac{D}{\Delta x}\left[\left(1+\frac z2\right)n_i-\left(1-\frac z2\right)n_{i+1}\right]. \tag{8}$$

To compare it with (1), split $B(\pm z)$ into half-sum and half-difference. The difference is known from (6). For the sum, (6) gives

$$B(-z)+B(z)=(e^z+1)B(z)=z\,\frac{e^{z}+1}{e^{z}-1}=z\coth\frac z2,$$

where the last step divides numerator and denominator by $e^{z/2}$. Hence

$$B(\mp z)=\frac z2\coth\frac z2\pm\frac z2. \tag{9}$$

Insert this in (1) and collect the terms with and without the hyperbolic cotangent:

$$\Gamma=\frac{D}{\Delta x}\,\frac z2\,(n_i+n_{i+1})-\frac{D}{\Delta x}\,\frac z2\coth\frac z2\,(n_{i+1}-n_i).$$

Since $Dz/\Delta x=v$, this is

$$\Gamma=v\,\frac{n_i+n_{i+1}}2-D_*\,\frac{n_{i+1}-n_i}{\Delta x},\qquad D_*=D\,\frac z2\coth\frac z2. \tag{10}$$

The replacement is an identity for all node values, not an expansion in small $z$.

### At "$D$ replaced": where the extra diffusion comes from

The premise (2) contains $D$, not $D_*$. The difference comes from the mean density. Average (2) over the cell. The left side stays $\Gamma$, and the derivative integrates to the difference of the end values:

$$\Gamma=v\,\bar n-D\,\frac{n_{i+1}-n_i}{\Delta x},\qquad \bar n=\frac1{\Delta x}\int_0^{\Delta x}n\,ds. \tag{11}$$

With the profile (7), and with $u=s/\Delta x$,

$$\int_0^1 w\,du=\frac{1}{e^z-1}\left(\frac{e^z-1}{z}-1\right)=\frac1z-\frac1{e^z-1},$$

so that

$$\bar n=\theta\,n_i+(1-\theta)\,n_{i+1},\qquad \theta=1-\frac1z+\frac1{e^z-1}=\frac{1}{1-e^{-z}}-\frac1z. \tag{12}$$

The diffusion term in (11) has the original $D$. Central differencing puts $\theta=\frac12$; the exponential profile supplies the $\theta$ of (12). Equation (10) keeps the arithmetic mean and books the same change as additional diffusion. The two forms describe one flux.

### At "$(z/2)\coth(z/2)$": its size and its two limits

Put $y=|z|/2$. The function $y\cosh y-\sinh y$ vanishes at $y=0$ and has the derivative $y\sinh y>0$ for $y>0$. Hence $y\coth y>1$ for $y>0$, and $D_*>D$ whenever $v\neq0$.

For small $y$, the series $\cosh y=1+y^2/2+O(y^4)$ and $\sinh y=y\,(1+y^2/6+O(y^4))$ give $y\coth y=1+y^2/3+O(y^4)$. Therefore

$$D_*-D=D\left(\frac{z^2}{12}+O(z^4)\right)=\frac{v^2\Delta x^2}{12D}+O(\Delta x^4) \tag{13}$$

for fixed $v$ and $D$. Now take node values from a fixed smooth function $n(x)$. About the midpoint of the cell, the arithmetic mean and the difference quotient in (8) differ from $n$ and $dn/dx$ by terms of order $\Delta x^2$. By (13) the extra diffusion changes the flux by the same order. The flux (1) is thus second-order accurate at the midpoint under these premises.

In the opposite limit keep $v>0$ and $\Delta x$ fixed and let $D\to0^+$, so that $z\to\infty$. Formula (1) can be written

$$\Gamma=\frac{v\,n_i}{1-e^{-z}}-\frac{v\,n_{i+1}}{e^{z}-1}\;\longrightarrow\;v\,n_i .$$

The flux then carries the upstream density. For $v<0$ the same expression tends to $v\,n_{i+1}$, again the upstream value.

### At "keeps densities non-negative"

A flux may have either sign, so this property belongs to the update of the densities. Abbreviate, for each cell,

$$\Gamma_{i+1/2}=a_{i+1/2}\,n_i-b_{i+1/2}\,n_{i+1},\qquad a=\frac{D\,B(-z)}{\Delta x}>0,\quad b=\frac{D\,B(z)}{\Delta x}>0. \tag{14}$$

The premises are $S_i\ge0$ with values fixed during the step, non-negative old densities, and non-negative densities prescribed at the two boundary nodes. The time step is $\tau$, and a prime marks new densities.

**Explicit step.** With the fluxes taken at the old time, (4) gives

$$n_i'=\left[1-\frac{\tau}{\Delta x}\left(a_{i+1/2}+b_{i-1/2}\right)\right]n_i+\frac{\tau}{\Delta x}\left(a_{i-1/2}\,n_{i-1}+b_{i+1/2}\,n_{i+1}\right)+\tau S_i .$$

All terms after the bracketed one are non-negative. The step is safe for all permitted data precisely if the bracket is non-negative at every interior node:

$$\tau\le\frac{\Delta x}{a_{i+1/2}+b_{i-1/2}}. \tag{15}$$

The condition is also necessary: if it fails at node $i$, let that node alone hold ions and set $S_i=0$; then $n_i'<0$. For equal $v$ and $D$ in all cells, (9) turns (15) into $\tau\le\Delta x^2/(2D_*)$.

**Implicit step.** With the fluxes taken at the new time, no bound on $\tau$ is needed. Suppose that some new densities were negative, and let $K$ be the set of their nodes. Sum the balances over $K$:

$$\sum_{i\in K}n_i'+\frac{\tau}{\Delta x}\,(\text{net outflow from }K)=\sum_{i\in K}\left(n_i+\tau S_i\right)\ge0 .$$

Fluxes between two members of $K$ cancel. At a face between a member and a non-member, (14) makes the outflow a positive coefficient times the member's negative density, minus a positive coefficient times the other node's non-negative density. It is negative. The first sum is negative as well, so the left side is negative, which is a contradiction. Hence $K$ is empty.

The same argument shows that the linear system has a unique solution. If old densities, sources and boundary values are all zero, then a solution $n'$ and its negative $-n'$ are both non-negative, so $n'=0$. A square linear system whose homogeneous form has no other solution is uniquely solvable.

**Why the central flux lacks this property.** For $z>2$ the factor $1-z/2$ in (8) is negative. Let $n_i=0$ and $n_{i+1}>0$. Then $\Gamma_{\rm c}>0$: ions leave a node that holds none. Formula (1) gives $\Gamma=-b\,n_{i+1}<0$, a flow into the empty node.

### At "reproduces Boltzmann equilibrium"

Equilibrium means zero flux. Setting $\Gamma=0$ in (1) and using (6) gives

$$\frac{n_{i+1}}{n_i}=\frac{B(-z)}{B(z)}=e^{z}. \tag{16}$$

To read this as a Boltzmann factor, three further premises are needed. The drift is $v=\mu E$ with mobility $\mu$; the Einstein relation $D/\mu=k_{\rm B}T/q$ holds, with $q$ the ion charge and $T$ a uniform temperature; and the cell field is taken from the node potentials, $E=-(\phi_{i+1}-\phi_i)/\Delta x$. Then

$$z=\frac{\mu E\,\Delta x}{D}=-\frac{q\,(\phi_{i+1}-\phi_i)}{k_{\rm B}T}.$$

Multiplying the ratios (16) from node $0$ to node $i$ adds the exponents, and the intermediate potentials cancel:

$$n_i=n_0\exp\left[-\frac{q(\phi_i-\phi_0)}{k_{\rm B}T}\right].$$

This is the Boltzmann relation at every node, for any cell width. It also holds if the field varies inside the cells, since (2) with $\Gamma=0$ gives $d\ln n/dx=v/D=-(q/k_{\rm B}T)\,d\phi/dx$, whose integral depends on the end potentials alone.

A steady cathode fall with ionization is not in this state. Summing (4) with $dn_i/dt=0$ over the nodes gives an outflow minus inflow equal to $\Delta x\sum_i S_i>0$, so at least one end flux is non-zero. There (1) is used with whatever $v$ and $D$ the ion model supplies; the Einstein relation was not needed to derive it.

### At "N$_2^+$ in the cathode fall": one cell in numbers

Take a model cell in the glow-side part of the fall, of width 0.1 mm. The assumed field is 100 V/cm, the assumed ion mobility 1000 cm² V⁻¹ s⁻¹, and the assumed ratio $D/\mu$ is 0.2 V. The assumed node densities are $n_i=$ 5 × 10⁸ cm⁻³ and, on the cathode side, $n_{i+1}=$ 4 × 10⁸ cm⁻³. The results describe this model.

The drift velocity is $v=\mu E=$ 1.00 × 10⁵ cm/s and the diffusion coefficient is $D=$ 200 cm²/s. They give $z=$ 5.00, which exceeds 2. The two coefficients are $B(-z)=$ 5.03 and $B(z)=$ 0.0339.

| Quantity | Value |
|---|---|
| flux from (1) | 5.007 × 10¹³ cm⁻² s⁻¹ |
| central flux from (8) | 4.700 × 10¹³ cm⁻² s⁻¹ |
| upstream drift flux $v\,n_i$ | 5.000 × 10¹³ cm⁻² s⁻¹ |
| $D_*$ from (10) | 507 cm²/s |
| upstream weight $\theta$ from (12) | 0.807 |
| mean density $\bar n$ from (12) | 4.81 × 10⁸ cm⁻³ |

By (11), the flux (1) consists of a drift part $v\bar n=$ 4.807 × 10¹³ cm⁻² s⁻¹ and a diffusion part of 2.00 × 10¹² cm⁻² s⁻¹. The central flux is smaller because its arithmetic mean gives the denser upstream node too little weight.

For the positivity test, let all cells have these $v$ and $D$. The explicit bound (15) is 98.7 ns. Choose $\tau=$ 10 ns, which satisfies it, set $S_i=0$, and empty nodes $i-1$ and $i$ while $n_{i+1}$ keeps its value. The flux through the left face is then zero in both schemes, and $n_i'=-\tau\,\Gamma_{i+1/2}/\Delta x$. The central flux yields $n_i'=$ −1.20 × 10⁷ cm⁻³, a negative density. The exponential flux yields $n_i'=$ 2.71 × 10⁵ cm⁻³, which is positive.